\noindent\textbf{Student:} The claim is that a beam along a crystal axis sputters less than it would from a random target, by a factor that is just a ratio of areas. But an ion feels an atom at every distance. Where does a sharp area come from?

\noindent\textbf{Lecturer:} From a criterion, and two atoms suffice to state it. Take a classical, nonrelativistic ion of atomic number $Z_1$, mass $M$, speed $v$ and energy $E=Mv^2/2$. It moves parallel to a row of atoms of atomic number $Z_2$ and spacing $d$. We use Gaussian units and write $\kappa=Z_1Z_2e^2$. For the potential energy at separation $R$ we assume Lindhard's standard form,
\begin{equation}
V(R)=\kappa\left(\frac{1}{R}-\frac{1}{\sqrt{R^2+3a^2}}\right),\qquad
a=\frac{(9\pi^2/128)^{1/3}\,a_{\mathrm B}}{\sqrt{Z_1^{2/3}+Z_2^{2/3}}},
\label{eq:full}
\end{equation}
where $a$ is the screening length and $a_{\mathrm B}$ the Bohr radius. The small model keeps the leading term at large $R$,
\begin{equation}
V_{\mathrm{tail}}(R)=\frac{3\kappa a^2}{2R^3},
\label{eq:tail}
\end{equation}
and two atoms, one at the surface, $z=0$, and one at $z=d$. Each acts by a single kick, calculated along a straight path with the atom held in place and applied as the ion crosses that atom's plane. We treat angles as small and $E$ as constant, and leave out thermal motion and the forces of other rows.

\noindent\textbf{Student:} Then I can do the first kick. At impact parameter $p$, define
\begin{equation}
W(p)=\int_{-\infty}^{\infty}V\!\left(\sqrt{p^2+z^2}\right)dz .
\end{equation}
The ion gains the outward momentum $-W'(p)/v$. Dividing by $Mv$ gives the deflection away from the row,
\begin{equation}
\theta(p)=-\frac{W'(p)}{2E}.
\label{eq:kick}
\end{equation}
For the tail, $W=3\kappa a^2/p^2$ and $\theta=3\kappa a^2/(Ep^3)$. That is smooth in $p$. I still see no edge.

\noindent\textbf{Lecturer:} Follow the ion to the second atom. It arrives at the distance
\begin{equation}
p_d=p+\theta d=p\left[1+\left(\frac{r_c}{p}\right)^4\right],\qquad
r_c^4=\frac{3\kappa a^2d}{E}.
\label{eq:rc}
\end{equation}
The second kick is therefore $[1+(r_c/p)^4]^{-3}$ times the first. For $p\gg r_c$ this ratio tends to one, and the atoms share the steering. For $p\ll r_c$ it tends to zero, and the ion makes a single collision. We call an ion blocked, or nonchannelled, when its sideways step $\theta d$ exceeds $p$. That means $p<r_c$, where the second kick is less than $1/8$ of the first.

Now let a crystal of atomic number density $N$ consist of such rows. Each holds $1/d$ atoms per unit length, so there are $Nd$ rows per unit area normal to the beam. If the beam is uniform and the discs of radius $r_c$ do not overlap, the blocked fraction is
\begin{equation}
X=\pi r_c^2Nd=\pi Nd\,\sqrt{3}\,a\sqrt{\frac{Z_1Z_2e^2d}{E}} .
\label{eq:X}
\end{equation}

\noindent\textbf{Student:} You chose that threshold. Had I demanded $\theta d>\lambda p$ with some other positive $\lambda$, the radius would be $r_c\lambda^{-1/4}$ and the fraction $X/\sqrt{\lambda}$.

\noindent\textbf{Lecturer:} Yes. The dependence on $N$, $d$, $a$ and $E$ survives, while the prefactor belongs to the criterion. The choice $\lambda=1$ reproduces Lindhard's criterion for a whole row, as follows. Smear the atoms into the continuum potential $U(r)=W(r)/d$. The transverse energy $E\psi^2+U(r)$ is then conserved, where $\psi$ is the angle between path and row. An ion entering parallel to the row at distance $r$ has transverse energy $U(r)$, comes no closer than $r$, and moves away at the final angle $\psi_\infty=\sqrt{U(r)/E}$.

The criterion accepts the smooth row if the length $r/\psi_\infty$, over which that angle carries the ion sideways by $r$, is at least one spacing $d$. The limiting radius $r_L$ and the critical angle $\psi_c$ thus obey
\begin{equation}
U(r_L)=E\psi_c^2,\qquad \psi_c=\frac{r_L}{d}.
\label{eq:lind}
\end{equation}
Its low-energy form uses the tail, $U=3\kappa a^2/(dr^2)$, and gives
\begin{equation}
r_L=r_c,\qquad \psi_c=\left(\frac{3\kappa a^2}{Ed^3}\right)^{1/4}.
\end{equation}
The whole row blocks the same disc as the two atoms. Moreover $\theta(r_c)=\psi_c$, so the blocked ions are those that the first atom alone turns through more than the critical angle.

\noindent\textbf{Student:} That agreement looks like an accident of your potential. Would it hold for another one?

\noindent\textbf{Lecturer:} Try $U=Ar^{-n}$ with $A$ and $n$ positive. Equation~\eqref{eq:kick} gives $\theta=ndU/(2Ep)$, so the two-atom radius obeys $r_{\mathrm{pair}}^{n+2}=nAd^2/(2E)$. Equation~\eqref{eq:lind} gives $r_L^{n+2}=Ad^2/E$. The ratio of the blocked areas is
\begin{equation}
\frac{r_{\mathrm{pair}}^2}{r_L^2}=\left(\frac{n}{2}\right)^{2/(n+2)} .
\end{equation}
Both areas scale as $E^{-2/(n+2)}$ for every such $n$. Their prefactors coincide at $n=2$, which is the case of the tail~\eqref{eq:tail}.

\noindent\textbf{Student:} You also threw away the core of the potential. Put it back.

\noindent\textbf{Lecturer:} The full form~\eqref{eq:full} gives
\begin{equation}
W(p)=\kappa\ln\!\left(1+\frac{3a^2}{p^2}\right),\qquad
\theta(p)=\frac{3\kappa a^2}{Ep\,(p^2+3a^2)} .
\end{equation}
Measure the blocked area by $u=r^2/r_c^2$, so that the blocked fraction is $uX$, and define
\begin{equation}
\varepsilon=\frac{3a^2}{r_c^2}=\sqrt{\frac{E}{E_*}},\qquad E_*=\frac{\kappa d}{3a^2}.
\end{equation}
The two-atom condition $\theta d=p$ becomes $u(u+\varepsilon)=1$. Its positive root and Lindhard's condition~\eqref{eq:lind} read
\begin{equation}
u_{\mathrm{pair}}=\sqrt{1+\frac{\varepsilon^2}{4}}-\frac{\varepsilon}{2},\qquad
u_L=\frac{1}{\varepsilon}\ln\!\left(1+\frac{\varepsilon}{u_L}\right).
\label{eq:u}
\end{equation}
For $x>0$ we have $x/(1+x)<\ln(1+x)<x$. With $x=\varepsilon/u_L$ this yields $u_L(u_L+\varepsilon)>1$ and $u_L^2<1$. Hence
\begin{equation}
1-\frac{\varepsilon}{2}<u_{\mathrm{pair}}<u_L<1 .
\end{equation}
Equation~\eqref{eq:X} exceeds both fractions by less than $\varepsilon X/2$, and their ratios to $X$, namely $u_{\mathrm{pair}}$ and $u_L$, tend to one as $\varepsilon\to0$. So low energy means $E\ll E_*$.

\noindent\textbf{Student:} Is 50~keV low, for Xe$^+$ along tungsten $\langle111\rangle$?

\noindent\textbf{Lecturer:} Take $Z_1=54$ and $Z_2=74$; the ion's charge state does not enter our potential. For the target we assume a body-centred cubic lattice with an assumed cube edge $L=0.32$~nm, so the numbers belong to this model crystal. Then $N=2/L^3=61.0$~nm$^{-3}$, and along $\langle111\rangle$ the spacing is $d=\sqrt{3}L/2=277$~pm. The screening length is $a=8.29$~pm, which gives $E_*=7.73$~MeV and $\varepsilon=0.0804$.

The blocked radius is $r_c=50.6$~pm and the critical angle is 10.5 degrees. Seen along the beam, the rows form a triangular lattice of spacing $L\sqrt{2/3}=261$~pm. This exceeds $2r_c$, so the discs do not overlap, and $X=0.136$. Solving Eq.~\eqref{eq:u} at this and two higher energies gives the comparison with the full potential:

\begin{center}
\begin{tabular}{ccccc}
\hline
$E$ (keV) & $\varepsilon$ & tail, $X$ & full row, $u_LX$ & full pair, $u_{\mathrm{pair}}X$ \\
\hline
50 & 0.0804 & 0.136 & 0.134 & 0.131 \\
200 & 0.161 & 0.0682 & 0.0655 & 0.0629 \\
800 & 0.322 & 0.0341 & 0.0316 & 0.0290 \\
\hline
\end{tabular}
\end{center}

At 50~keV the core lowers Lindhard's fraction by 2.0 percent of $X$.

\noindent\textbf{Student:} So far you have counted ions. I asked about sputtered atoms.

\noindent\textbf{Lecturer:} Let $Y_b$ and $Y_u$ be the mean numbers of atoms ejected per blocked and per unblocked ion. Averaging over the beam gives
\begin{equation}
Y_{\mathrm{crystal}}=XY_b+(1-X)Y_u .
\end{equation}
We add two premises. A blocked ion starts near-surface cascades with the same mean yield as in a random target of the same atoms and density, at the same energy and incidence: $Y_b=Y_{\mathrm{random}}$. An unblocked ion starts none: $Y_u=0$. Then
\begin{equation}
Y_{\mathrm{crystal}}=X\,Y_{\mathrm{random}} .
\label{eq:Y}
\end{equation}
With an assumed $Y_{\mathrm{random}}=6$ atoms per ion at 50~keV, the model crystal yields 0.818 atoms per ion. By Eq.~\eqref{eq:X}, the ratio $Y_{\mathrm{crystal}}/Y_{\mathrm{random}}$ halves when the energy is quadrupled, and among the axes of one crystal that meet our premises it varies as $d^{3/2}$.

\noindent\textbf{Student:} But an ion just outside $r_c$ is kicked almost as hard as one just inside. Your two atoms do not prove $Y_u=0$.

\noindent\textbf{Lecturer:} They do not; it is a separate premise. If instead $Y_u=\beta Y_{\mathrm{random}}$, the yield ratio is $X+\beta(1-X)$. The unblocked ions then eject as many atoms as the blocked ones when $\beta=X/(1-X)$, which is 0.158 in our example. Equation~\eqref{eq:Y} therefore holds to leading order when $E\ll E_*$, the discs are separate, $Y_b=Y_{\mathrm{random}}$ and $\beta\ll X/(1-X)$.